\section*{Entropy of mixing for atoms of unequal size in a model of liquid Li--K}

\textbf{Question.} I am setting up a model of liquid Li--K as a binary substitutional solution. The ideal entropy of mixing, $-R(x_{\mathrm{Li}}\ln x_{\mathrm{Li}}+x_{\mathrm{K}}\ln x_{\mathrm{K}})$, contains mole fractions alone, but in my model the two kinds of atoms need different amounts of room. I assume molar volumes of 14 cm$^3$/mol for lithium and 48 cm$^3$/mol for potassium. I also assume an interaction energy $w\,\phi_{\mathrm{Li}}\phi_{\mathrm{K}}$ per mole of lithium-sized sites, where the $\phi$ are volume fractions and $w=$ 10 kJ/mol does not depend on temperature.

How does the entropy of mixing change when the sizes differ? Can it fall below the ideal value? Which activity coefficients follow, and at what composition and temperature does the liquid begin to separate into two liquids? I would like to work through it in steps.

\bigskip
\textbf{Answer.} The seven problems below build the answer, each with its solution behind it. These conventions hold throughout:

\begin{itemize}
\item A is the small component and B the large one. Their molar volumes are $V_A$ and $V_B$, and $r=V_B/V_A\ge 1$.
\item $n_i$ are amounts in moles, $x_i$ mole fractions and $\phi_i$ volume fractions.
\item Mixing takes place at constant temperature and pressure, and volumes add: $V=n_AV_A+n_BV_B$.
\item The reference state of each component is its pure liquid at the same temperature and pressure.
\end{itemize}

\subsection*{Problem 1: From mole fractions to volume fractions}

Express $\phi_B$ through $x_B$ and $r$, and invert the relation. Find the ratios $\phi_A/x_A$ and $\phi_B/x_B$.

\textbf{Solution.} The volume fraction of B is its share of the total volume, $\phi_B=n_BV_B/(n_AV_A+n_BV_B)$. Dividing numerator and denominator by $(n_A+n_B)V_A$ gives
\begin{equation}
\phi_B=\frac{r x_B}{m},\qquad \phi_A=\frac{x_A}{m},\qquad m=x_A+r x_B .
\end{equation}
The ratios are therefore
\begin{equation}
\frac{\phi_A}{x_A}=\frac1m,\qquad \frac{\phi_B}{x_B}=\frac rm .
\end{equation}
For the inverse, note that the amounts are proportional to $\phi_A$ and $\phi_B/r$. Hence
\begin{equation}
x_B=\frac{\phi_B/r}{\phi_A+\phi_B/r}=\frac{\phi_B}{\phi_B+r\phi_A}.
\end{equation}
Summing $x_A=m\phi_A$ and $x_B=m\phi_B/r$ to one also yields $1/m=\phi_A+\phi_B/r$, which Problem 6 will need.

\subsection*{Problem 2: The entropy of mixing}

Take $N_A$ atoms of A and $N_B$ atoms of B. Treat them classically, with these premises:

\begin{enumerate}
\item The centre of each atom ranges independently over a free volume. This free volume is a fraction $\theta$ of the volume of the liquid that holds the atom.
\item The fraction $\theta$ is the same in pure A, in pure B and in the mixture.
\item The potential energy is constant over the free volume. Neither it nor $\theta$ depends on temperature.
\end{enumerate}

Find the entropy of mixing.

\textbf{Solution.} The momentum factors of the partition function depend on temperature, atomic masses and atom numbers. None of these changes on mixing, so the factors cancel. What remains is the configurational part. With $v_i$ the volume per atom in pure liquid $i$, the pure liquids contribute
\begin{equation}
S_i=k\ln\frac{(\theta N_iv_i)^{N_i}}{N_i!},\qquad i=A,B .
\end{equation}
In the mixture every atom, of either kind, has the free volume $\theta V$ with $V=N_Av_A+N_Bv_B$. Atoms of the same kind remain indistinguishable, so
\begin{equation}
S_{AB}=k\ln\frac{(\theta V)^{N_A+N_B}}{N_A!\,N_B!}.
\end{equation}
In the difference $S_{AB}-S_A-S_B$ the factorials and all powers of $\theta$ cancel:
\begin{equation}
\Delta S=k\left(N_A\ln\frac{V}{N_Av_A}+N_B\ln\frac{V}{N_Bv_B}\right).
\end{equation}
The arguments of the logarithms are $1/\phi_A$ and $1/\phi_B$. Per mole of atoms this is the Flory--Huggins entropy of mixing,
\begin{equation}
\Delta S_{\mathrm{mix}}=-R\,(x_A\ln\phi_A+x_B\ln\phi_B).
\end{equation}
The prefactors are mole fractions, because they count atoms. The arguments are volume fractions, because each atom gains room in the ratio of the total volume to the volume of its own pure liquid. For $r=1$ the two kinds of fraction coincide and the ideal expression returns.

\subsection*{Problem 3: Comparison with the ideal entropy}

Show that $\Delta S_{\mathrm{mix}}$ is never below the ideal value $-R(x_A\ln x_A+x_B\ln x_B)$. For $r>1$, find the composition at which the excess is largest, and its value there.

\textbf{Solution.} The excess entropy is the difference of the two expressions,
\begin{equation}
S^E=-R\left(x_A\ln\frac{\phi_A}{x_A}+x_B\ln\frac{\phi_B}{x_B}\right).
\end{equation}
For every positive $t$ one has $\ln t\le t-1$, with equality at $t=1$ alone. Applied to both logarithms, this gives
\begin{equation}
x_A\ln\frac{\phi_A}{x_A}+x_B\ln\frac{\phi_B}{x_B}\le(\phi_A-x_A)+(\phi_B-x_B)=0 ,
\end{equation}
because both sets of fractions sum to one. Hence $S^E\ge0$. In a mixture that contains both components, equality requires $\phi_i=x_i$, which means $r=1$.

To locate the maximum, insert the ratios from Problem 1:
\begin{equation}
\frac{S^E}{R}=\ln(1-x_B+r x_B)-x_B\ln r .
\end{equation}
The first derivative with respect to $x_B$ is $(r-1)/m-\ln r$. The second is $-(r-1)^2/m^2$, which is negative, so the stationary point is the maximum. It lies at $m=(r-1)/\ln r$. Since $m=1+(r-1)x_B$,
\begin{equation}
x_B^{*}=\frac1{\ln r}-\frac1{r-1},\qquad
\frac{S^E_{\max}}{R}=\ln\frac{r-1}{\ln r}-1+\frac{\ln r}{r-1}.
\end{equation}

\subsection*{Problem 4: Activity coefficients without interaction}

Let the enthalpy of mixing be zero. Define the activity by $\mu_i-\mu_i^\circ=RT\ln a_i$ and the activity coefficient by $a_i=\gamma_ix_i$. Find $\gamma_A$ and $\gamma_B$, their upper bound and their values at infinite dilution.

\textbf{Solution.} The Gibbs energy of mixing is $-T\Delta S$. For arbitrary amounts it reads
\begin{equation}
\frac{\Delta G}{RT}=n_A\ln\phi_A+n_B\ln\phi_B .
\end{equation}
The chemical potential is the derivative with respect to $n_A$ at constant $n_B$. Here $\ln\phi_A=\ln n_A+\ln V_A-\ln V$, and $\partial V/\partial n_A=V_A$. Therefore
\begin{equation}
\ln a_A=\ln\phi_A+n_A\left(\frac1{n_A}-\frac{V_A}{V}\right)-n_B\frac{V_A}{V}
=\ln\phi_A+1-\frac{(n_A+n_B)V_A}{V}.
\end{equation}
The last fraction equals $\phi_A/x_A$. Subtracting $\ln x_A$ leaves
\begin{equation}
\ln\gamma_A=\ln\frac{\phi_A}{x_A}+1-\frac{\phi_A}{x_A}.
\end{equation}
The derivation treats the components alike, so exchanging A and B gives
\begin{equation}
\ln\gamma_B=\ln\frac{\phi_B}{x_B}+1-\frac{\phi_B}{x_B}.
\end{equation}
With $t=\phi_i/x_i$ both right-hand sides have the form $\ln t+1-t$, which is at most zero. Neither activity coefficient exceeds one: the size difference alone lowers the activities of both components, or leaves them ideal.

At infinite dilution of A, $\phi_A/x_A$ tends to $1/r$. At infinite dilution of B, $\phi_B/x_B$ tends to $r$. Thus
\begin{equation}
\ln\gamma_A^\infty=1-\frac1r-\ln r,\qquad \ln\gamma_B^\infty=1-r+\ln r .
\end{equation}

\subsection*{Problem 5: Interaction and the critical point}

Divide the liquid into sites of molar volume $V_A$, so that an A atom fills one site and a B atom the volume of $r$ sites. Add an enthalpy of mixing $\chi RT\,\phi_A\phi_B$ per mole of sites. Find the smallest $\chi$ beyond which some homogeneous liquids are unstable, and the composition at which the instability begins.

\textbf{Solution.} The amount of sites is $n_s=V/V_A=n_A+rn_B$. Hence $n_A/n_s=\phi_A$ and $n_B/n_s=\phi_B/r$. Write $\phi=\phi_B$ for the large component. The Gibbs energy of mixing per mole of sites, divided by $RT$, is then
\begin{equation}
f(\phi)=(1-\phi)\ln(1-\phi)+\frac{\phi}{r}\ln\phi+\chi\,\phi(1-\phi).
\end{equation}
Suppose a liquid of composition $\phi$ splits into two equal volumes of compositions $\phi+\delta$ and $\phi-\delta$. Sites and volumes are conserved, and $f$ changes by
\begin{equation}
\tfrac12f(\phi+\delta)+\tfrac12f(\phi-\delta)-f(\phi).
\end{equation}
For small $\delta$ this has the sign of $f''(\phi)$. A negative $f''$ therefore means instability. Differentiating twice gives
\begin{equation}
f''(\phi)=\frac1{1-\phi}+\frac1{r\phi}-2\chi .
\end{equation}
The minimum of the first two terms follows from completing a square:
\begin{equation}
\frac1{1-\phi}+\frac1{r\phi}=\left(1+\frac1{\sqrt r}\right)^2+\frac{\left[\sqrt r\,\phi-(1-\phi)\right]^2}{r\phi(1-\phi)} .
\end{equation}
The square vanishes at $\sqrt r\,\phi=1-\phi$. At this composition $f''$ is smallest, and it first reaches zero there as $\chi$ grows. The critical point is
\begin{equation}
\phi_c=\frac1{1+\sqrt r},\qquad \chi_c=\frac12\left(1+\frac1{\sqrt r}\right)^2 .
\end{equation}
For $\chi\le\chi_c$ the function $f$ is strictly convex, and no split can lower the Gibbs energy. For $\chi>\chi_c$ there is an interval of unstable compositions around $\phi_c$.

Here $\phi_c$ is the volume fraction of the \emph{large} component. Problem 1 converts it to a mole fraction. With $\phi_A=\sqrt r\,\phi_c$,
\begin{equation}
x_{B,c}=\frac{\phi_c}{\phi_c+r\sqrt r\,\phi_c}=\frac1{1+r^{3/2}} .
\end{equation}
For $r=1$ these results become $\phi_c=x_{B,c}=1/2$ and $\chi_c=2$. For $r>1$ both $\phi_c$ and $\chi_c$ are smaller, so the critical liquid is rich in the small component.

\subsection*{Problem 6: Two coexisting liquids and the convex hull}

Let $\chi>\chi_c$, and let two liquids with $\phi_1<\phi_2$ have equal chemical potentials of both components. Write the two conditions, and show that they give the lower convex hull of $f$.

\textbf{Solution.} The interaction adds $\chi n_s\phi_A\phi_B=\chi n_A\phi_B$ to $\Delta G/RT$. Its derivatives with respect to $n_A$ and $n_B$ are $\chi\phi_B^2$ and $r\chi\phi_A^2$. Combined with Problem 4 and $1/m=\phi_A+\phi_B/r$, this gives
\begin{equation}
\ln a_A=\ln(1-\phi)+\left(1-\frac1r\right)\phi+\chi\phi^2=f-\phi f' ,
\end{equation}
\begin{equation}
\frac{\ln a_B}{r}=\frac{\ln\phi}{r}+\left(\frac1r-1\right)(1-\phi)+\chi(1-\phi)^2=f+(1-\phi)f' .
\end{equation}
These are the intercepts of the tangent to $f$ at $\phi=0$ and $\phi=1$. If both intercepts agree for $\phi_1$ and $\phi_2$, the two tangents are the same line. Equality of the slopes reads
\begin{equation}
2\chi(\phi_2-\phi_1)=\ln\frac{1-\phi_1}{1-\phi_2}+\frac1r\ln\frac{\phi_2}{\phi_1},
\end{equation}
and equality of the intercepts at $\phi=0$ reads
\begin{equation}
\ln\frac{1-\phi_2}{1-\phi_1}+\left(1-\frac1r\right)(\phi_2-\phi_1)+\chi(\phi_2^2-\phi_1^2)=0 .
\end{equation}

Now let $h$ be $f$ minus the common tangent. Then $h$ and $h'$ vanish at $\phi_1$ and at $\phi_2$. By Rolle's theorem $h'$ also vanishes at some $c$ between them, so $h''=f''$ has a zero in $(\phi_1,c)$ and another in $(c,\phi_2)$. The function $1/(1-\phi)+1/(r\phi)$ is strictly convex and diverges at both ends, so it takes the value $2\chi>2\chi_c$ exactly twice. The two zeros, $s_1<s_2$, are therefore all there are.

Outside $[s_1,s_2]$ the function $h$ is strictly convex. It touches zero at $\phi_1$ and $\phi_2$ and is positive elsewhere in that region, up to and including $s_1$ and $s_2$. Between $s_1$ and $s_2$ it is concave with positive end values, hence positive. The common tangent thus lies below $f$ everywhere except at the two points of contact. Between $\phi_1$ and $\phi_2$ it is the lower convex hull, and a pair of liquids on it has a lower Gibbs energy than the homogeneous liquid.

\subsection*{Problem 7: The model of liquid Li--K}

Apply the results to your model, with A $=$ Li and B $=$ K. Find (a) the entropy of mixing and the activity coefficients without interaction, (b) the critical point, and (c) the temperature at which a liquid with $\phi_{\mathrm K}=$ 0.15 coexists with a second liquid. For (c), find also the share of each liquid when the overall mole fraction of potassium is 0.15.

\textbf{Solution.} The assumed molar volumes give $r=$ 3.43.

\textbf{(a)} Problems 1, 2 and 4 give the following values, with entropies in units of $R$ per mole of atoms.

\begin{center}
\begin{tabular}{cccccc}
$x_{\mathrm K}$ & $\phi_{\mathrm K}$ & ideal $\Delta S/R$ & $\Delta S_{\mathrm{mix}}/R$ & $\gamma_{\mathrm{Li}}$ & $\gamma_{\mathrm K}$\\
\hline
1/4 & 0.533 & 0.562 & 0.729 & 0.908 & 0.687\\
1/2 & 0.774 & 0.693 & 0.872 & 0.781 & 0.895\\
3/4 & 0.911 & 0.562 & 0.675 & 0.676 & 0.980
\end{tabular}
\end{center}

By Problem 3 the excess entropy is largest at $x_{\mathrm K}=$ 0.400, where it amounts to 1.55 J/(mol K).

\textbf{(b)} The critical volume fraction of potassium is 0.351, which corresponds to a mole fraction of 0.136. The critical interaction parameter is $\chi_c=$ 1.19. Your interaction energy means $\chi=w/(RT)$, so $\chi$ falls on heating and passes $\chi_c$ at
\begin{equation}
T_c=\frac{w}{R\chi_c}=\frac{2w}{R\left(1+1/\sqrt r\right)^2}.
\end{equation}
This gives $T_c=$ 1010 K. Above this temperature the model liquid is stable at every composition. Below it some compositions separate. With the same $w$ but equal molar volumes, $\chi_c=2$ would put the critical temperature at 601 K. In this model the size difference raises the entropy of mixing per mole of atoms and yet widens the temperature range of separation. The reason lies in the count per site: a potassium atom fills the volume of $r$ sites but contributes a single term to the entropy, hence the factor $1/r$ in $f$.

\textbf{(c)} Set $\phi_1=$ 0.15. Solving the slope condition of Problem 6 for $\chi$ and inserting it into the intercept condition leaves one equation for $\phi_2$. It has a root at $\phi_2=$ 0.592, and the slope condition then gives $\chi=$ 1.28. This exceeds $\chi_c$, so the pair lies on the convex hull. The corresponding temperature is $w/(R\chi)=$ 937 K.

In mole fractions of potassium the two liquids contain 0.0490 and 0.297. The overall mole fraction 0.15 corresponds to $\phi_0=$ 0.377, which lies between $\phi_1$ and $\phi_2$. Conservation of potassium gives the lever rule in two forms. The share of the potassium-richer liquid is
\begin{equation}
\frac{\phi_0-\phi_1}{\phi_2-\phi_1}\ \text{by volume},\qquad \frac{x_0-x_1}{x_2-x_1}\ \text{by amount of atoms}.
\end{equation}
The values are 0.514 and 0.407, and the other liquid makes up the remainder. Separation lowers the Gibbs energy by 19.1 J per mole of sites relative to the homogeneous liquid.

These temperatures and compositions belong to the model with your assumed molar volumes and interaction energy. They rest on additive volumes, the common free-volume fraction $\theta$ and a temperature-independent $w$.